# Composition drift of an evaporating solution film: comments on one line

The line to be commented on reads:

> A **well-mixed** film of A and B with **constant activity coefficients** loses atoms by **free evaporation**. Its atom numbers then obey
> $$\frac{N_A}{N_{A0}}=\left(\frac{N_B}{N_{B0}}\right)^{r},\qquad r=\frac{\alpha_A\gamma_A p_A/\sqrt{m_A}}{\alpha_B\gamma_B p_B/\sqrt{m_B}} .$$

**Conventions.** $N_i$ is the number of atoms of component $i$ in the film, and the subscript 0 marks the start. $N=N_A+N_B$, and $x_i=N_i/N$. The activity is $a_i=\gamma_i x_i$ with the pure condensed component at the same temperature as reference, so $\gamma_i\to1$ as $x_i\to1$. $p_i$ is the vapour pressure of that pure component, $m_i$ the mass of its vapour atom, and $\alpha_i$ the fraction of arriving vapour atoms that condense. The vapour is monatomic and ideal. "Well-mixed" means that the surface has the mean composition of the film. "Free" means that no evaporated atom returns.

## Comment 1, on "free evaporation": a pressure in a vacuum

**Problem.** No vapour stands over a freely evaporating film, yet $r$ contains vapour pressures. Derive the rate at which component $i$ leaves unit area, and show where $\gamma_i$ and $\sqrt{m_i}$ enter.

**Solution.** Consider first the film in equilibrium with its vapour. The chemical potential of $i$ in the film, taken as independent of pressure, is $\mu_i^{*}+k_BT\ln a_i$, where $\mu_i^*$ belongs to the pure component. In the vapour it is $\mu_i^\circ+k_BT\ln(P_i/p^\circ)$, where $P_i$ is the partial pressure and $p^\circ$ the standard pressure. For the pure component the same balance reads $\mu_i^*=\mu_i^\circ+k_BT\ln(p_i/p^\circ)$. Subtracting the two balances gives
$$P_i=a_ip_i=\gamma_i x_i p_i .$$

The number of vapour atoms that strike unit area per unit time follows from the Maxwell distribution of the velocity component $v$ towards the surface:
$$\frac{P_i}{k_BT}\int_0^\infty v\,\sqrt{\frac{m_i}{2\pi k_BT}}\;e^{-m_iv^2/2k_BT}\,dv=\frac{P_i}{k_BT}\sqrt{\frac{k_BT}{2\pi m_i}}=\frac{P_i}{\sqrt{2\pi m_ik_BT}} .$$

A fraction $\alpha_i$ of them condenses. In equilibrium the surface emits atoms at the same rate. Now take the premise that emission depends on the temperature and composition of the surface and not on the vapour above it. Removing the vapour then stops condensation and leaves emission unchanged:
$$J_i=K_ix_i,\qquad K_i=\frac{\alpha_i\gamma_ip_i}{\sqrt{2\pi m_ik_BT}} .$$

The pressure in $r$ is thus a measure of emission, calibrated at equilibrium. The ratio of the two coefficients is $K_A/K_B=r$, because $2\pi k_BT$ cancels.

## Comment 2, on "constant activity coefficients": what may be constant

**Problem.** The exponent contains the ratio $\gamma_A/\gamma_B$. Could both coefficients vary with composition while their ratio stays fixed? And which constant values are allowed if the composition range reaches pure B?

**Solution.** At fixed temperature and pressure the Gibbs–Duhem relation is
$$x_A\,d\ln a_A+x_B\,d\ln a_B=0 .$$
The mole fractions themselves contribute $x_A\,d\ln x_A+x_B\,d\ln x_B=dx_A+dx_B=0$. What remains is
$$x_A\,d\ln\gamma_A+x_B\,d\ln\gamma_B=0 .$$

If the ratio is fixed, then $d\ln\gamma_A=d\ln\gamma_B$. Inserting this gives $(x_A+x_B)\,d\ln\gamma_A=0$, so both coefficients are constant. At fixed temperature and pressure, a constant ratio is therefore no weaker a premise than two constant coefficients.

If the range reaches pure B, the reference convention sets $\gamma_B=1$ there, and constancy carries this value through the whole range. The coefficient $\gamma_A$ may keep another constant value, which is Henry's law for the solute A. If the range reaches both pure components, both coefficients equal 1 and the solution is ideal.

## Comment 3, on the power law: atom numbers, not mole fractions

**Problem.** Derive the power law for a film of area $S$. Then decide whether $N_i$ may be replaced by the mass of the component or by its mole fraction.

**Solution.** The losses are
$$\frac{dN_A}{dt}=-SK_A\frac{N_A}{N},\qquad \frac{dN_B}{dt}=-SK_B\frac{N_B}{N}.$$
Each rate contains the changing total $N$, so at constant $S$ and $K_i$ neither number decays as a simple exponential in time. Division removes $S$, $N$ and $dt$ together:
$$\frac{dN_A}{N_A}=r\,\frac{dN_B}{N_B}.$$
With constant $r$, integration from the initial state gives $\ln(N_A/N_{A0})=r\ln(N_B/N_{B0})$, which is the power law. The area may change during the run, since it has cancelled. The temperature may change too, provided that $r$ keeps its value.

The mass of a component is its atom number times a fixed atomic mass, so the power law holds unchanged for component masses. For mole fractions, insert $N_i=x_iN$:
$$\frac{x_A}{x_{A0}}=\left(\frac{x_B}{x_{B0}}\right)^{r}\left(\frac{N}{N_0}\right)^{r-1}.$$
The last factor differs from 1 as soon as atoms have been lost and $r\neq1$. The replacement by mole fractions is then wrong.

## Comment 4, on "drift": its direction and the loss it costs

**Problem.** Write $x$ for $x_A$. Find the direction in which $x$ moves, and the fraction $N/N_0$ that is left when $x$ has moved from $x_0$ to $x$. What happens if $\alpha_A\gamma_Ap_A=\alpha_B\gamma_Bp_B$ but the masses differ?

**Solution.** The fraction of A among the atoms leaving at a given moment is
$$x_v=\frac{J_A}{J_A+J_B}=\frac{rx}{1-x+rx}.$$
From $dN_A=x_v\,dN$ and $N_A=xN$ it follows that $N\,dx=(x_v-x)\,dN$, hence
$$\frac{dx}{d\ln N}=x_v-x=\frac{(r-1)\,x(1-x)}{1-x+rx}.$$
As $N$ falls, $x$ falls for $r>1$, rises for $r<1$ and stays put for $r=1$.

For $r\ne1$, separate the variables and use $(1-x+rx)/[x(1-x)]=1/x+r/(1-x)$:
$$\ln\frac{N}{N_0}=\frac{1}{r-1}\int_{x_0}^{x}\left(\frac1{x'}+\frac{r}{1-x'}\right)dx',$$
$$\frac{N}{N_0}=\left(\frac{x}{x_0}\right)^{1/(r-1)}\left(\frac{1-x_0}{1-x}\right)^{r/(r-1)}.$$

For the separate components let $y=N_A/N_B=x/(1-x)$. Dividing the power law by $N_B/N_{B0}$ gives $y/y_0=(N_B/N_{B0})^{r-1}$, so that
$$\frac{N_B}{N_{B0}}=\left(\frac{y}{y_0}\right)^{1/(r-1)},\qquad \frac{N_A}{N_{A0}}=\left(\frac{y}{y_0}\right)^{r/(r-1)}.$$

If the products $\alpha_i\gamma_ip_i$ are equal, then $r=\sqrt{m_B/m_A}$. The lighter component leaves preferentially and the film becomes richer in the heavier one. Equal effective pressures do not stop the drift; $r=1$ does.

## Comment 5, on the missing clock: time without exponentials

**Problem.** The power law does not contain time. Find the time needed to reach given $N_A$ and $N_B$ when $S$, $K_A$ and $K_B$ are constant. Does one component run out first?

**Solution.** Divide each loss equation by its own $K_i$ and add:
$$-\frac{dN_A}{K_A}-\frac{dN_B}{K_B}=S\,\frac{N_A+N_B}{N}\,dt=S\,dt .$$
The total that made the separate equations awkward has cancelled. Integration gives
$$t=\frac1S\left(\frac{N_{A0}-N_A}{K_A}+\frac{N_{B0}-N_B}{K_B}\right).$$
Each evaporated atom of kind $i$ adds $1/(SK_i)$ to the elapsed time, whatever the composition at which it left.

By the power law with $r>0$, $N_A$ is positive as long as $N_B$ is, and both reach zero together. In this continuum description no component runs out first. The film is gone after the finite time
$$t_{\text{dry}}=\frac1S\left(\frac{N_{A0}}{K_A}+\frac{N_{B0}}{K_B}\right).$$

## Comment 6, on "constant" once more: a bound for a regular solution

**Problem.** Let A be a dilute solute in a regular solution, $\ln\gamma_A=w(1-x)^2$ and $\ln\gamma_B=wx^2$, with $w>0$. Let $r$ now denote the exponent in the limit $x\to0$. By how much does the constant-$r$ formula misjudge the loss of B while $x$ falls from $x_0$ to $x_1$?

**Solution.** The ratio of the coefficients is
$$\frac{\gamma_A}{\gamma_B}=e^{w[(1-x)^2-x^2]}=e^{w}e^{-2wx}.$$
In the dilute limit it equals $e^w$, so the exponent at composition $x$ is $\rho(x)=r\,e^{-2wx}$. The differential relation of Comment 3 holds with $\rho(x)$ in place of $r$. Subtracting $d\ln N_B$ from both sides gives $d\ln y=(\rho-1)\,d\ln N_B$. With $d\ln y=dx/[x(1-x)]$,
$$\ln\frac{N_{B0}}{N_B}=\int_{x_1}^{x_0}\frac{dx}{x(1-x)\,[\rho(x)-1]} .$$

Suppose $\rho(x_0)>1$. On the range of integration $\rho(x_0)\le\rho(x)<r$, so the integrand is larger than with constant $r$. The constant-$r$ formula therefore underestimates the loss of B. Replacing $\rho(x)$ by its smallest value $\rho(x_0)$ gives the upper bound:
$$1<\frac{\ln(N_{B0}/N_B)_{\text{regular}}}{\ln(N_{B0}/N_B)_{\text{constant }r}}<\frac{r-1}{r\,e^{-2wx_0}-1}.$$

## Comment 7, on use: a copper-silver melt in an evaporation boat

**Problem.** A boat at 1500 K holds a well-stirred model melt of 10²² atoms with silver fraction 0.02. Its free surface is 1 cm² and is taken as constant. The atomic masses are 107.868 amu for silver (A) and 63.546 amu for copper (B).

The remaining data are assumed parameters of the model: pure-liquid vapour pressures of 40 Pa for silver and 1 Pa for copper, a silver activity coefficient of 3, and condensation coefficients of 1 for silver and 1 for copper. Find the losses, the composition of the collected vapour and the time when the silver fraction of the melt has fallen to 0.01 and to 0.001. Bound the error that constant activity coefficients cause if the melt is a regular solution.

**Solution.** The range runs towards pure copper, so Comment 2 sets $\gamma_{\text{Cu}}=1$ in the constant-coefficient model. The mass factor is $\sqrt{m_{\text{Cu}}/m_{\text{Ag}}}=$ 0.768, and the exponent is
$$r=\frac{\alpha_{\text{Ag}}\gamma_{\text{Ag}}p_{\text{Ag}}}{\alpha_{\text{Cu}}\,p_{\text{Cu}}}\sqrt{\frac{m_{\text{Cu}}}{m_{\text{Ag}}}}=\text{ }$$
92.1. Since $r>1$, the melt loses silver preferentially. The first vapour has the silver fraction $x_v=rx_0/(1-x_0+rx_0)=$ 0.653.

The component formulas of Comment 4 give the atoms left. The silver fraction of all vapour emitted so far is
$$\bar x_v=\frac{N_{A0}-N_A}{(N_{A0}-N_A)+(N_{B0}-N_B)} .$$
It is also the mean composition of the deposited film if the substrate collects the same fraction of both vapours. For the time, Comment 1 gives $K_{\text{Ag}}=$ 7.86 × 10¹⁹ cm⁻² s⁻¹ and $K_{\text{Cu}}=$ 8.53 × 10¹⁷ cm⁻² s⁻¹, which enter the formula of Comment 5.

| Silver fraction of the melt | 0.01 | 0.001 |
|---|---|---|
| Silver left, % of its initial amount | 49.1 | 4.75 |
| Copper evaporated, % of its initial amount | 0.769 | 3.26 |
| Mean silver fraction of the vapour | 0.575 | 0.374 |
| Elapsed time, s | 89.6 | 376 |

The mean silver fraction of the vapour falls between the two stops, so the vapour emitted between them is on average poorer in silver than that emitted before. The whole charge would be gone after 1.15 × 10⁴ s.

For the regular solution, match the dilute limit by $w=\ln\gamma_{\text{Ag}}=$ 1.10. The curvature of the mixing free energy per atom, in units of $k_BT$, is $1/[x(1-x)]-2w\ge4-2w$. It is positive here because $w<2$, so the model melt stays a single phase. The bound of Comment 6 limits the underestimate: the true logarithmic copper loss of the regular solution exceeds the constant-$r$ value by less than 4.54 %. Evaluating the integral gives evaporated copper shares of 0.794 % and 3.30 % at the two stops, in place of the 0.769 % and 3.26 % in the table.

These numbers belong to the model melt with its assumed pressures and coefficients. Within it, the power law fixes how much copper must leave for a given depletion of silver, and the sum of $1/(SK_i)$ over the evaporated atoms fixes how long this takes.